**Ideal partial entropy of oxygen vacancies and the effect of electron binding**

For a dioxide missing $\delta$ oxygens per cation, the program tests $s/k=\ln[(2-\delta)/\delta]+2\ln[(1-2\delta)/(2\delta)]$, where $s$ is the configurational entropy per added vacancy, excluding spin, and $k$ is Boltzmann's constant. At $\delta=0.01$ the output gives $13.077\,k$, while the average entropy per vacancy is $16.100\,k$. The program asserts that explicit enumeration of a small lattice reproduces the arrangement counts and the spin factor, and that exact integer counts on a large lattice reproduce the partial entropy. It also compares a model with electron–vacancy binding energy $B$ against an explicit canonical sum. For the chosen values of $B$ and temperature $T$, this model gives partial entropies from $12.9\,k$ down to $8.1\,k$. Random vacancy placements test the small correction for excluded neighbouring vacancies, and quantum oscillator entropies test the classical estimate for the softening of 12 vibrational modes. That estimate leaves out the three modes lost with each oxygen. At 1000 K their loss removes about $4.7$ to $6.2\,k$ per vacancy for quanta of 50 to 30 meV, which outweighs the $1.3\,k$ gained by softening. The binding model omits shell overlap and electron–electron repulsion, so its values are size estimates and not predictions for ceria.

## Numerical verification

```python
"""Partial configurational entropy of oxygen vacancies in a dioxide MO2-d.

Result under test, excluding spin and with equal-energy arrangements:
    s/k = ln((2-d)/d) + 2 ln((1-2d)/(2d)), about 13.1 at d = 0.01.
d: missing oxygens per cation; N: cations; n = d N: vacancies.
Each vacancy brings two electrons, at most one on any cation.
S: entropy per cation; s = dS/dd: entropy per added vacancy.
Entropies are in units of Boltzmann's constant k unless labelled.
Binding model: each electron on one of the four cations beside a
vacancy gains energy B; shells do not overlap and electrons do not repel.
"""
import itertools
import math
from collections import Counter

import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, gammaln, logsumexp

K_EV = const.k / const.e


def mixing(x):
    return -x * math.log(x) - (1 - x) * math.log1p(-x)


def ideal_entropy(d):
    return 2 * mixing(d / 2) + mixing(2 * d)


def ideal_partial(d):
    return math.log((2 - d) / d) + 2 * math.log((1 - 2 * d) / (2 * d))


def exact_increment(cations, vacancies):
    """Log ratio of whole-number arrangement counts, n to n+1."""
    def count(n):
        return math.comb(2 * cations, n) * math.comb(cations, 2 * n)
    return math.log(count(vacancies + 1)) - math.log(count(vacancies))


def log_choose(total, chosen):
    return (gammaln(total + 1) - gammaln(chosen + 1)
            - gammaln(total - chosen + 1))


def near_far_occupations(d, temperature, binding):
    b = binding / (K_EV * temperature)

    def excess(log_activity):
        return (4 * d * expit(log_activity + b)
                + (1 - 4 * d) * expit(log_activity) - 2 * d)
    root = brentq(excess, -80, 20, xtol=1e-13, rtol=1e-14)
    return float(expit(root + b)), float(expit(root))


def bound_entropy(d, temperature, binding):
    near, far = near_far_occupations(d, temperature, binding)
    return (2 * mixing(d / 2) + 4 * d * mixing(near)
            + (1 - 4 * d) * mixing(far))


def bound_partial(d, temperature, binding, step=1e-5):
    return (bound_entropy(d + step, temperature, binding)
            - bound_entropy(d - step, temperature, binding)) / (2 * step)


def canonical_sum(cations, vacancies, temperature, binding):
    """Total entropy and near-electron fraction from an explicit sum."""
    b = binding / (K_EV * temperature)
    near_count = np.arange(2 * vacancies + 1)
    logs = (log_choose(4 * vacancies, near_count)
            + log_choose(cations - 4 * vacancies,
                         2 * vacancies - near_count) + b * near_count)
    log_z = logsumexp(logs)
    mean_near = float(np.sum(np.exp(logs - log_z) * near_count))
    entropy = log_z - b * mean_near + log_choose(2 * cations, vacancies)
    return float(entropy), mean_near / (2 * vacancies)


def exclusion_shift(side, vacancies, samples):
    """Change of insertion entropy when adjacent vacancies are forbidden."""
    rng = np.random.default_rng(7)
    sites = side**3
    free_counts = []
    while len(free_counts) < samples:
        occupied = np.zeros(sites, dtype=bool)
        occupied[rng.choice(sites, vacancies, replace=False)] = True
        occupied = occupied.reshape(side, side, side)
        adjacent = np.zeros_like(occupied)
        for axis in range(3):
            for shift in (-1, 1):
                adjacent |= np.roll(occupied, shift, axis=axis)
        if not np.any(occupied & adjacent):
            free_counts.append(np.count_nonzero(~(occupied | adjacent)))
    return math.log(np.mean(free_counts) / (sites - vacancies))


def oscillator_entropy(quantum, temperature):
    x = quantum / (K_EV * temperature)
    return x / math.expm1(x) - math.log(-math.expm1(-x))


# Inputs: rough ceria values and chosen temperatures.
d = 0.01
lattice_nm = 0.541
dielectric = 25.0
hot, use = 1000.0, 358.0

# Explicit states of four cations and eight oxygen sites.
vacancy_tally = Counter(sum(v) for v in itertools.product((0, 1), repeat=8))
spinless, spinful = Counter(), Counter()
for cation_state in itertools.product((0, 1, 2), repeat=4):
    electrons = sum(value > 0 for value in cation_state)
    if electrons % 2 == 0:
        number = electrons // 2
        spinful[number] += vacancy_tally[number]
        if 2 not in cation_state:
            spinless[number] += vacancy_tally[number]
for number in range(3):
    assert spinless[number] == math.comb(8, number) * math.comb(4, 2 * number)
    assert spinful[number] == spinless[number] * 2**(2 * number)

# Ideal result against exact counts and a numerical derivative.
vacancy_part = math.log((2 - d) / d)
electron_part = 2 * math.log((1 - 2 * d) / (2 * d))
partial = ideal_partial(d)
step = 1e-6
slope = (ideal_entropy(d + step) - ideal_entropy(d - step)) / (2 * step)
assert abs(slope - partial) < 1e-6
large_increment = exact_increment(200000, 2000)
assert abs(large_increment - partial) < 0.002
assert abs(2000 * (large_increment - partial) + 2.5) < 0.03
large_count_entropy = float(log_choose(400000, 2000)
                            + log_choose(200000, 4000)) / 200000
assert abs(large_count_entropy - ideal_entropy(d)) < 1e-4
assert abs(partial - 13.1) < 0.05

average = ideal_entropy(d) / d
gap = -(2 * math.log1p(-d / 2) + math.log1p(-2 * d)) / d
assert abs(average - partial - gap) < 1e-10
tiny = 1e-5
assert abs(ideal_entropy(tiny) / tiny - ideal_partial(tiny) - 3) < 1e-3
dilute = -math.log(2 * d**3)
assert abs(ideal_partial(tiny) + math.log(2 * tiny**3)) < 1e-4

# Size of a memory-scale sample.
cation_density_nm = 4 / lattice_nm**3
vacancy_density_cm = d * cation_density_nm * 1e21
box_vacancies = round(d * cation_density_nm * 10**3)
box_cations = round(box_vacancies / d)
box_increment = exact_increment(box_cations, box_vacancies)

# Electron-vacancy binding, including a continuum Coulomb estimate.
neighbour_nm = math.sqrt(3) * lattice_nm / 4
coulomb = (2 * const.e / (4 * math.pi * const.epsilon_0 * dielectric
                          * neighbour_nm * 1e-9))
assert abs(bound_partial(d, hot, 0.0) - partial) < 1e-5
binding_rows = []
for temperature in (hot, use):
    for binding in (0.1, 0.2, coulomb):
        near, far = near_far_occupations(d, temperature, binding)
        fraction = 2 * near
        value = bound_partial(d, temperature, binding)
        upper, _ = canonical_sum(100000, 1001, temperature, binding)
        lower, _ = canonical_sum(100000, 999, temperature, binding)
        _, summed_fraction = canonical_sum(100000, 1000, temperature, binding)
        assert abs((upper - lower) / 2 - value) < 0.005
        assert abs(summed_fraction - fraction) < 0.002
        binding_rows.append((temperature, binding, fraction, value))
pair_choices = len(list(itertools.combinations(range(4), 2)))
associated = vacancy_part + math.log(pair_choices)
shell_fraction = 1 - (1 - d / 2)**8

# Other neglected effects.
exclusion = -6 * d / 2
sampled_exclusion = exclusion_shift(20, 40, 400)
assert abs(sampled_exclusion - exclusion) < 0.002
spin = 2 * math.log(2)
sextet = 2 * math.log(6)
mode_quantum = 0.030
softening = 0.10
vibration = -12 * math.log(1 - softening)
quantum_vibration = 12 * (oscillator_entropy(mode_quantum * (1 - softening), hot)
                          - oscillator_entropy(mode_quantum, hot))
assert abs(vibration - quantum_vibration) < 0.02

print(f"missing oxygens per cation: {d:.3f}")
print(f"vacancy fraction of oxygen sites: {d / 2:.4f}")
print(f"electron fraction of cation sites: {2 * d:.3f}")
print(f"vacancy part of partial entropy: {vacancy_part:.4f} k")
print(f"electron part of partial entropy: {electron_part:.4f} k")
print(f"ideal partial entropy, no spin: {partial:.4f} k per vacancy")
print(f"same, converted: {partial * K_EV * 1000:.4f} meV/K per vacancy")
print(f"dilute formula: {dilute:.4f} k per vacancy")
print(f"entropy per cation: {ideal_entropy(d):.5f} k")
print(f"average entropy: {average:.4f} k per vacancy")
print(f"average minus partial: {gap:.4f} k per vacancy")
print(f"exact increment, 200000 cations: {large_increment:.4f} k")
print(f"lattice parameter, rough ceria value: {lattice_nm:.3f} nm")
print(f"vacancy density: {vacancy_density_cm:.3e} cm^-3")
print(f"vacancies in a 10 nm cube: {box_vacancies:d}")
print(f"cations used for that cube: {box_cations:d}")
print(f"exact increment in that cube: {box_increment:.4f} k")
for temperature in (hot, use):
    print(f"ideal T*s at {temperature:.0f} K: "
          f"{K_EV * temperature * partial:.4f} eV per vacancy")
print(f"static dielectric constant, rough: {dielectric:.0f}")
print(f"vacancy-cation distance: {neighbour_nm:.4f} nm")
print(f"continuum Coulomb binding estimate: {coulomb:.3f} eV")
for temperature, binding, fraction, value in binding_rows:
    print(f"T={temperature:.0f} K, B={binding:.3f} eV: near-electron "
          f"fraction {fraction:.4f}, partial entropy {value:.3f} k")
print(f"two electrons fixed beside each vacancy: {associated:.4f} k")
print(f"cations beside a vacancy, no overlap: {4 * d:.4f}")
print(f"same for random vacancies with overlap: {shell_fraction:.4f}")
print(f"adjacent-vacancy exclusion, estimate: {exclusion:.4f} k")
print(f"adjacent-vacancy exclusion, sampled: {sampled_exclusion:.4f} k")
print(f"spin addition: {spin:.4f} k per vacancy")
print(f"full free-ion sextet addition: {sextet:.4f} k per vacancy")
print(f"chosen mode quantum: {mode_quantum:.3f} eV")
print(f"chosen softening of 12 modes: {100 * softening:.0f} percent")
print(f"mode-softening addition, classical: {vibration:.4f} k per vacancy")
print(f"mode-softening addition at {hot:.0f} K, quantum: "
      f"{quantum_vibration:.4f} k per vacancy")
print("every check passed")
```

It prints:

```
missing oxygens per cation: 0.010
vacancy fraction of oxygen sites: 0.0050
electron fraction of cation sites: 0.020
vacancy part of partial entropy: 5.2933 k
electron part of partial entropy: 7.7836 k
ideal partial entropy, no spin: 13.0769 k per vacancy
same, converted: 1.1269 meV/K per vacancy
dilute formula: 13.1224 k per vacancy
entropy per cation: 0.16100 k
average entropy: 16.0997 k per vacancy
average minus partial: 3.0228 k per vacancy
exact increment, 200000 cations: 13.0757 k
lattice parameter, rough ceria value: 0.541 nm
vacancy density: 2.526e+20 cm^-3
vacancies in a 10 nm cube: 253
cations used for that cube: 25300
exact increment in that cube: 13.0670 k
ideal T*s at 1000 K: 1.1269 eV per vacancy
ideal T*s at 358 K: 0.4034 eV per vacancy
static dielectric constant, rough: 25
vacancy-cation distance: 0.2343 nm
continuum Coulomb binding estimate: 0.492 eV
T=1000 K, B=0.100 eV: near-electron fraction 0.1133, partial entropy 12.900 k
T=1000 K, B=0.200 eV: near-electron fraction 0.2714, partial entropy 12.033 k
T=1000 K, B=0.492 eV: near-electron fraction 0.8760, partial entropy 8.324 k
T=358 K, B=0.100 eV: near-electron fraction 0.4544, partial entropy 10.811 k
T=358 K, B=0.200 eV: near-electron fraction 0.9356, partial entropy 8.134 k
T=358 K, B=0.492 eV: near-electron fraction 1.0000, partial entropy 8.066 k
two electrons fixed beside each vacancy: 7.0851 k
cations beside a vacancy, no overlap: 0.0400
same for random vacancies with overlap: 0.0393
adjacent-vacancy exclusion, estimate: -0.0300 k
adjacent-vacancy exclusion, sampled: -0.0302 k
spin addition: 1.3863 k per vacancy
full free-ion sextet addition: 3.5835 k per vacancy
chosen mode quantum: 0.030 eV
chosen softening of 12 modes: 10 percent
mode-softening addition, classical: 1.2643 k per vacancy
mode-softening addition at 1000 K, quantum: 1.2529 k per vacancy
every check passed
```
